Escape of a perpendicular magnet under spin torque: margin comments with a two-cell model

The result. A single-domain magnet has easy axis z, energy KV sin²θ and barrier Δ = KV/(k_B T). A spin torque of reduced strength i pushes it away from θ = 0. For 0 ≤ i < 1 and Δ(1 − i)² ≫ 1 it leaves that well at the rate

k₊ = A √(Δ/π) (1 − i)² (1 + i) exp[−Δ(1 − i)²], with A = αγB/(1 + α²).

Here α is the Gilbert damping, γ > 0 the gyromagnetic ratio, and B = μ₀H_k the anisotropy field, with K = M_sB/2.

[1] On "reduced strength i".
Put u = cos θ, so that the anisotropy field is Bu along the unit vector z. Take the torque in the Gilbert form:

dm/dt = −γ m × (Bu z) + γb m × (m × z) + α m × dm/dt.

Solving for dm/dt and taking its z component gives

(1 + α²) du/dt = γ(1 − u²)(αBu − b).

With i = b/(αB) this becomes du/dt = A(1 − u²)(u − i). The pole u = 1 is stable for i < 1, and the drift changes sign at u = i. The factor 1 + α² sits in A and not in i, because it divides the anisotropy term αBu and the spin-torque term b alike, and so cancels in their ratio.

[2] On "barrier", although the torque has no energy.
Let the noise be an isotropic thermal field that does not depend on the current. It adds rotational diffusion with constant D. The density p(u), normalised with du, then has the current

J = (1 − u²)[A(u − i)p − D ∂p/∂u].

At i = 0 the Boltzmann density exp(Δu²) must give J = 0, hence D = A/(2Δ). With this D, J also vanishes at i ≠ 0 for

p ∝ exp[Δ(u − i)²].

So −Δ(u − i)² plays the part of a potential divided by k_B T. Its top is at u = i. Seen from u = 1 its height is Δ(1 − i)², and seen from u = −1 it is Δ(1 + i)². Axial symmetry is what makes this possible: u obeys an equation of its own.

[3] The smallest model: two cells and one bond.
Let P₊ and P₋ be the probabilities of the wells at u = 1 and u = −1. Inside each well let p keep the shape exp[Δ(u − i)²], with an amplitude P₊/C₊ or P₋/C₋. The model is

dP₊/dt = −G(P₊/C₊ − P₋/C₋), P₊ + P₋ = 1.

It has three constants.

Capacity of the upper cell. With s = 1 − u the exponent is Δ(1 − i)² − 2Δ(1 − i)s + Δs². Keeping the linear term and integrating over s from 0 to ∞ gives
C₊ = exp[Δ(1 − i)²]/[2Δ(1 − i)].

Capacity of the lower cell. The same step at u = −1 gives
C₋ = exp[Δ(1 + i)²]/[2Δ(1 + i)].

Conductance of the bond. A constant current through the barrier meets the resistance (1/D)∫ du exp[−Δ(u − i)²]/(1 − u²). Setting 1 − u² to its value at the top leaves a Gaussian integral, and
G = D(1 − i²)√(Δ/π).

[4] On "where the powers of 1 − i come from".
The rate out of the upper cell is G/C₊. One factor 1 − i is the slope of the potential at the pole, which enters through C₊. The factor 1 − i² = (1 − i)(1 + i) is the diffusion weight at the barrier top, which enters through G. With D = A/(2Δ) the product is

G/C₊ = A √(Δ/π)(1 − i)²(1 + i) exp[−Δ(1 − i)²].

This is k₊ identically, so the two-cell model carries the whole stated result. The well contributes no square root of a curvature, because in the variable u its minimum lies at an end point with nonzero slope.

[5] On "rate", when the magnet can also come back.
The return rate is k₋ = G/C₋ = A √(Δ/π)(1 + i)²(1 − i) exp[−Δ(1 + i)²]. The rate matrix has eigenvalues 0 and −(k₊ + k₋). Starting from P₊ = 1,

P₊(t) = {k₋ + k₊ exp[−(k₊ + k₋)t]}/(k₊ + k₋).

The relaxation rate is therefore the sum k₊ + k₋, while k₊ is the initial slope of the loss. At i = 0 the two rates are equal and the relaxation rate is twice k₊.

[6] Numbers.
Take a model macrospin of the Co/Pt kind with α = 0.05, μ₀H_k = 1 T and i = 0.3. Assume Δ = 60 and a g-factor of 2, so that γ = gμ_B/ħ. Then:

A = 8.77 × 10⁹ s⁻¹
Δ(1 − i)² = 29.4
k₊ = 0.00416 s⁻¹
k₋ = 4.16 × 10⁻³⁴ s⁻¹
1/k₊ = 240 s

If the bias is held for 100 s, the model magnet is found in the other well with probability 0.341. For a read pulse of 10 ns the inequality 1 − e⁻ˣ ≤ x bounds the disturb probability by k₊t = 4.16 × 10⁻¹¹.

The prefactor at this bias is (1 − i)²(1 + i) = 0.637 times its value at i = 0. Keeping the zero-bias prefactor would thus multiply the rate by 1.57.

[7] On "integrate over the barrier", where the integral diverges.
If the resistance integral in [3] is carried up to u = 1, the factor 1/(1 − u²) makes it diverge logarithmically. The mean first-passage time of the full diffusion shows why this does no harm. From u = 1 to an absorbing point u = c beyond the barrier it is

τ = (1/D) ∫_c^1 dy exp[−Δ(y − i)²]/(1 − y²) ∫_y^1 dz exp[Δ(z − i)²].

The inner integral vanishes in proportion to 1 − y at the pole. Substituting z = y + (1 − y)w, with w from 0 to 1, cancels the singular factor:

τ = (1/D) ∫_c^1 dy/(1 + y) ∫_0^1 dw exp{Δ[(y + (1 − y)w − i)² − (y − i)²]}.

[8] The two cells against the full diffusion.
Put c = (i − 1)/2, halfway between the barrier top and the lower pole. For y near i the inner integral of [7] comes from z near 1 and equals the upper capacity, up to exponentially small terms. Two corrections of first order in 1/Δ remain.

Well: the dropped term Δs² has the mean 2Δ/[2Δ(1 − i)]² = 1/[2Δ(1 − i)²].

Barrier: with f = 1/(1 − u²), the linear term of f averages to zero over the Gaussian. The quadratic term gives f″/(4Δf) = (1 + 3i²)/[2Δ(1 − i²)²].

Hence, at fixed i,

k₊τ = 1 + 1/[2Δ(1 − i)²] + (1 + 3i²)/[2Δ(1 − i²)²] + O(1/Δ²).

For the numbers of [6], integrating the double integral numerically gives k₊τ = 1.0316, and the first-order expression gives 1.0298. The full diffusion is slower than the two-cell model by this factor.

[9] On "Δ(1 − i)² ≫ 1" as the one condition.
For 0 ≤ i < 1 one has 1 + 3i² ≤ (1 + i)², since this is the same as i² ≤ i. The barrier correction is therefore no larger than the well correction, and their sum is at most 1/[Δ(1 − i)²]. A large reduced barrier makes both small together. As Δ → ∞ at fixed i, k₊τ → 1, and the general rate becomes that of the two cells.